# Why GaAs valence bands are atomic and silicon's are obstructed: a program that tests the result

```python
"""
Result under test: the four valence bands of a zinc-blende crystal (GaAs) are
the band representation of s + p orbitals on the anion, and equally on the
cation, because bond orbitals may slide along threefold axes. With inversion
(silicon) they are pinned to bond centres: an obstructed atomic limit.

Symbols: a lattice constant (nm); d bond length; origin at a bond centre;
anion at a(1,1,1)/8, cation at -a(1,1,1)/8; AXES unit vectors anion->cations;
K = k+G in units of 2 pi/a; t/d position of the trial orbitals on the bond;
sigma smallest singular value of the overlap between the valence space and
the trial space, minimised over the k mesh.
Model: local empirical pseudopotential with rough typical form factors.
"""
import itertools
import numpy as np
from scipy import constants as const

HB2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18      # eV nm^2
WIDTH = 0.08                                                # trial width, nm
CUT, CUT_HIGH = 18.3, 26.3                                  # K^2 cutoffs
AXES = np.array([[-1, -1, -1], [-1, 1, 1], [1, -1, 1], [1, 1, -1]]) / np.sqrt(3)
ANION = np.array([1, 1, 1]) / 8                             # units of a
CATION = -ANION
RECIP = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
POOL = np.array([g for g in itertools.product(range(-8, 9), repeat=3)
                 if g[0] % 2 == g[1] % 2 == g[2] % 2])


def material(a, sym, anti):
    vs, va = np.zeros(400), np.zeros(400)
    for q2, v in sym.items():
        vs[q2] = v
    for q2, v in anti.items():
        va[q2] = v
    return {"a": a, "vs": vs, "va": va}


SI = material(0.543, {3: -2.9, 8: 0.54, 11: 1.1}, {})
GAAS = material(0.565, {3: -3.1, 8: 0.14, 11: 0.82}, {3: 0.95, 4: 0.68, 11: 0.14})


def bond(mat):
    return np.sqrt(3) * mat["a"] / 4


def g_set(k, cut=CUT):
    return POOL[((POOL + k)**2).sum(1) <= cut]


def hamiltonian(k, G, mat):
    dG = G[:, None] - G[None]
    q2 = (dG**2).sum(-1)
    theta = dG.sum(-1) * np.pi / 4
    H = mat["vs"][q2] * np.cos(theta) + 1j * mat["va"][q2] * np.sin(theta)
    kin = HB2M * (2 * np.pi / mat["a"])**2 * ((G + k)**2).sum(1)
    return H + np.diag(kin)


def solve(k, G, mat):
    e, v = np.linalg.eigh(hamiltonian(k, G, mat))
    return e, v[:, :4]


def gaussian(K, mat):
    return np.exp(-0.5 * (K**2).sum(1) * (2 * np.pi * WIDTH / mat["a"])**2)


def sliding(K, mat, frac):
    """Four s Gaussians at the fraction frac of the bonds, from the anion."""
    sites = ANION + frac * np.sqrt(3) / 4 * AXES
    return gaussian(K, mat)[:, None] * np.exp(-2j * np.pi * K @ sites.T)


def s_and_p(K, mat, site):
    """Normalised s, px, py, pz Gaussians on one site."""
    s = gaussian(K, mat) * np.exp(-2j * np.pi * K @ site)
    p = -1j * np.sqrt(2) * WIDTH * 2 * np.pi / mat["a"] * K * s[:, None]
    return np.column_stack([s, p])


def trial_space(K, mat, frac):
    if frac == 0:
        return s_and_p(K, mat, ANION)
    if frac == 1:
        return s_and_p(K, mat, CATION)
    return sliding(K, mat, frac)


def overlaps(v, trial):
    q, _ = np.linalg.qr(trial)
    return np.linalg.svd(v.conj().T @ q, compute_uv=False)


def wannier(v, trial):
    """Valence Bloch sums closest to the trial orbitals (polar factor)."""
    u, _, wh = np.linalg.svd(v.conj().T @ trial)
    return v @ u @ wh


def mesh(n):
    """Mesh points with weights; k and -k are paired by time reversal."""
    for m in itertools.product(range(n), repeat=3):
        neg = tuple((-i) % n for i in m)
        if m <= neg:
            yield np.array(m) @ RECIP / n, (1 if m == neg else 2)


def scan(mat, fracs=(), n=6, cut=CUT):
    """Smallest direct gap and smallest overlap for each trial position."""
    gap, sig = np.inf, np.ones(len(fracs))
    for k, _ in mesh(n):
        G = g_set(k, cut)
        e, v = solve(k, G, mat)
        gap = min(gap, e[4] - e[3])
        for i, f in enumerate(fracs):
            sig[i] = min(sig[i], overlaps(v, trial_space(G + k, mat, f))[-1])
    return gap, sig


HYBRID = 0.5 * np.vstack([np.ones(4), np.sqrt(3) * AXES.T])   # s,p -> hybrids


def centres(mat, n=6, cut=CUT):
    """Wannier centres along AXES[0], measured from the anion, in nm."""
    step = 1e-3
    makers = {"bond": lambda K: sliding(K, mat, 0.5),
              "anion": lambda K: s_and_p(K, mat, ANION),
              "cation": lambda K: s_and_p(K, mat, CATION),
              "hybrid": lambda K: s_and_p(K, mat, ANION) @ HYBRID}
    total = {name: np.zeros(4) for name in makers}
    for k, weight in mesh(n):
        G = g_set(k, cut)
        ends = [k - step / 2 * AXES[0], k + step / 2 * AXES[0]]
        vs = [solve(q, G, mat)[1] for q in ends]
        for name, make in makers.items():
            lo, hi = [wannier(v, make(G + q)) for v, q in zip(vs, ends)]
            total[name] -= weight * np.angle((lo.conj() * hi).sum(0))
    scale = step * 2 * np.pi / mat["a"] * n**3
    return {name: x / scale + bond(mat) / 2 for name, x in total.items()}


# ---- geometry of the slide: merging points and the effect of inversion ----
def in_lattice(v):
    w = 2 * np.asarray(v)
    r = np.rint(w)
    return np.allclose(w, r, atol=1e-9) and int(r.sum()) % 2 == 0


def orbit(frac):
    return ANION + frac * np.sqrt(3) / 4 * AXES


merge = [f for f in np.arange(-4, 9) / 4
         if all(in_lattice(r - orbit(f)[0]) for r in orbit(f))]
assert np.allclose(merge, [-1, 0, 1, 2])
pinned = [f for f in np.arange(41) / 40
          if all(any(in_lattice(-r - s) for s in orbit(f)) for r in orbit(f))]
assert np.allclose(pinned, [0.5])

# ---- tetrahedral group: bond orbitals are permuted, character = s + p ----
group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        g = np.diag(signs) @ np.eye(3)[list(perm)]
        hit = np.isclose((AXES @ g.T) @ AXES.T, 1)
        if hit.any(1).all():
            group.append((g, hit.argmax(1)))
assert len(group) == 24
for g, image in group:
    assert np.isclose((image == np.arange(4)).sum(), 1 + np.trace(g))


def bond_waves(k):
    G = g_set(k)
    K = G + k
    w = wannier(solve(k, G, GAAS)[1], sliding(K, GAAS, 0.5))
    return K, w * np.exp(2j * np.pi * K @ ANION)[:, None]


k_gen = np.array([0.31, 0.17, -0.23])
K0, W0 = bond_waves(k_gen)
perm_error = 0.0
for g, image in group:
    K1, W1 = bond_waves(g @ k_gen)
    dist = (((K0 @ g.T)[:, None] - K1[None])**2).sum(-1)
    assert dist.min(1).max() < 1e-12
    perm_error = max(perm_error, abs(W1[dist.argmin(1)][:, image] - W0).max())
assert perm_error < 1e-8

# ---- displaced s functions become s + p where they merge ----
limit = []
for frac, site in ((0.01, ANION), (0.99, CATION)):
    q, _ = np.linalg.qr(s_and_p(K0, GAAS, site))
    limit.append(overlaps(q, sliding(K0, GAAS, frac))[-1])
assert min(limit) > 0.999

# ---- gap of a mixture of two projectors equals sigma at equal weights ----
G0 = g_set(k_gen)
v0 = solve(k_gen, G0, GAAS)[1]
q0, _ = np.linalg.qr(s_and_p(K0, GAAS, CATION))
sig0 = overlaps(v0, q0)[-1]
mix_gap = []
for x in np.linspace(0, 1, 11):
    P = (1 - x) * v0 @ v0.conj().T + x * q0 @ q0.conj().T
    e = np.linalg.eigvalsh(P)
    mix_gap.append(e[-4] - e[-5])
assert abs(mix_gap[5] - sig0) < 1e-9 and min(mix_gap) > sig0 - 1e-9

# ---- silicon: inversion traces of valence bands and of atomic orbitals ----
trims = [np.zeros(3)] + list(np.eye(3)) + [
    np.array(s) / 2 for s in ((1, 1, 1), (-1, 1, 1), (1, -1, 1), (1, 1, -1))]
traces = []
for k in trims:
    G = g_set(k)
    K = G + k
    flip = ((K[:, None] + K[None])**2).sum(-1).argmin(1)
    v = solve(k, G, SI)[1]
    atoms, _ = np.linalg.qr(np.hstack([s_and_p(K, SI, ANION),
                                       s_and_p(K, SI, CATION)]))
    tr_band = (v.conj() * v[flip]).sum().real
    tr_atom = (atoms.conj() * atoms[flip]).sum().real
    tr_bond = np.cos(4 * np.pi * orbit(0.5) @ k).sum()
    assert abs(tr_band - tr_bond) < 1e-7 and abs(tr_atom) < 1e-7
    traces.append((tr_band, tr_atom))

# an inversion-symmetric filling of both atoms misses two valence states
Gg = g_set(np.zeros(3))
both = np.hstack([np.column_stack([f[:, 0], f[:, 1:].sum(1)]) for f in
                  (s_and_p(Gg, SI, ANION), s_and_p(Gg, SI, CATION))])
sv_both = overlaps(solve(np.zeros(3), Gg, SI)[1], both)
assert sv_both[1] > 0.05 and sv_both[2] < 1e-7

# ---- the slide in the actual valence bands, with convergence ----
fracs = (0, 0.25, 0.5, 0.75, 1)
gap_ga, sig_ga = scan(GAAS, fracs)
gap_ga_n, sig_ga_n = scan(GAAS, fracs, n=8)
gap_ga_c, sig_ga_c = scan(GAAS, fracs, cut=CUT_HIGH)
gap_si, sig_si = scan(SI, fracs)
assert sig_ga.min() > 0.1 and sig_si.min() > 0.1
assert np.allclose(sig_si, sig_si[::-1], atol=1e-6)
shift_n, shift_c = abs(sig_ga_n - sig_ga).max(), abs(sig_ga_c - sig_ga).max()
assert shift_n < 0.05 and shift_c < 0.05 and abs(gap_ga_c - gap_ga) < 0.15

path = []
for x in np.linspace(0, 1, 5):
    mixed = {key: (1 - x) * SI[key] + x * GAAS[key] for key in SI}
    path.append(scan(mixed)[0])
assert min(path) > 0.5

# ---- Wannier centres ----
c_ga, c_si = centres(GAAS), centres(SI)
c_ga_n, c_ga_c = centres(GAAS, n=8), centres(GAAS, cut=CUT_HIGH)
d_ga, d_si = bond(GAAS), bond(SI)
assert abs(c_ga["anion"]).max() < 1e-4
assert abs(c_ga["cation"] - d_ga).max() < 1e-4
assert abs(c_si["bond"][0] - d_si / 2) < 1e-4
assert 0 < c_ga["bond"][0] < d_ga / 2 and c_ga["hybrid"][0] > 0
c_shift_n = abs(c_ga_n["bond"][0] - c_ga["bond"][0])
c_shift_c = abs(c_ga_c["bond"][0] - c_ga["bond"][0])
assert max(c_shift_n, c_shift_c) < 0.005

# ---- neglected effect: spin-orbit coupling of a rough typical size ----
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
SO_TARGET = 0.3                                             # eV, rough


def spin_energies(k, lam):
    G = g_set(k)
    K = G + k
    f = gaussian(K, GAAS)
    theta = (G[:, None] - G[None]).sum(-1) * np.pi / 4
    form = -1j * lam * np.outer(f, f) * np.cos(theta)
    cross = np.cross(K[:, None], K[None])
    H = np.kron(np.eye(2), hamiltonian(k, G, GAAS))
    for i in range(3):
        H = H + np.kron(PAULI[i], form * cross[..., i])
    return np.linalg.eigvalsh(H)


lam = 0.1
for _ in range(6):
    e = spin_energies(np.zeros(3), lam)
    lam *= SO_TARGET / (e[7] - e[2])
e = spin_energies(np.zeros(3), lam)
so_split = e[7] - e[2]
assert abs(so_split - SO_TARGET) < 1e-3 and e[7] - e[4] < 1e-6
so_gaps = []
for strength in (0.5, 1.0):
    levels = [spin_energies(k, strength * lam) for k, _ in mesh(4)]
    so_gaps.append(min(x[8] - x[7] for x in levels))
assert min(so_gaps) > 0.3
kT = const.k * 300 / const.e

# ---- output ----
for name, m in (("Si", SI), ("GaAs", GAAS)):
    print(f"{name}: lattice constant {m['a']:.3f} nm, bond length {bond(m):.4f} nm")
    print(f"{name}: symmetric form factors q2=3,8,11 (eV):", m["vs"][[3, 8, 11]])
print("GaAs: antisymmetric form factors q2=3,4,11 (eV):", GAAS["va"][[3, 4, 11]])
print(f"trial orbital width: {WIDTH:.2f} nm")
print(f"cutoffs K^2: {CUT}, {CUT_HIGH} (2pi/a)^2; meshes 6^3 and 8^3")
print("t/d where the four orbitals merge on one site:", [float(x) for x in merge])
print("t/d in the bond allowed by inversion:", [float(x) for x in pinned])
print(f"largest error of pure permutation under 24 operations: {perm_error:.1e}")
print(f"overlap of displaced s set with s+p, t/d=0.01: {limit[0]:.6f}")
print(f"overlap of displaced s set with s+p, t/d=0.99: {limit[1]:.6f}")
print(f"projector mixture at one k: gap {mix_gap[5]:.4f}, sigma {sig0:.4f}")
print("Si inversion trace, valence bands | s+p on both atoms:")
for label, (tb, ta) in zip(("Gamma", "X1", "X2", "X3", "L1", "L2", "L3", "L4"), traces):
    print(f"  {label:5s} {round(tb):3d} | {abs(round(ta)):d}")
print("Si at Gamma, overlaps with s and p111 on both atoms:",
      " ".join(f"{abs(x):.4f}" for x in sv_both))
print("sigma against t/d (0 = As or first Si, 1 = Ga or second Si):")
for f, x, y in zip(fracs, sig_ga, sig_si):
    print(f"  t/d={f:4.2f}  GaAs {x:.4f}  Si {y:.4f}")
print(f"GaAs sigma shift: mesh {shift_n:.4f}, cutoff {shift_c:.4f}")
print(f"smallest direct gap: Si {gap_si:.3f} eV, GaAs {gap_ga:.3f} eV")
print(f"GaAs gap shift: mesh {abs(gap_ga_n-gap_ga):.4f} eV, "
      f"cutoff {abs(gap_ga_c-gap_ga):.4f} eV")
print("direct gap on path Si->GaAs (eV):", " ".join(f"{x:.3f}" for x in path))
print("Wannier centres along the bond, distance from As (or first Si):")
print(f"  Si bond orbital: {c_si['bond'][0]:.4f} nm = {c_si['bond'][0]/d_si:.3f} d")
print(f"  GaAs bond orbital: {c_ga['bond'][0]:.4f} nm = {c_ga['bond'][0]/d_ga:.3f} d")
print(f"  GaAs hybrid of As s+p set: {c_ga['hybrid'][0]:.4f} nm")
print("  GaAs s,px,py,pz on As (nm):",
      " ".join(f"{abs(x):.4f}" for x in c_ga["anion"]))
print("  GaAs s,px,py,pz on Ga (nm):",
      " ".join(f"{x:.4f}" for x in c_ga["cation"]))
print(f"  GaAs bond centre shift: mesh {c_shift_n:.5f} nm, cutoff {c_shift_c:.5f} nm")
print(f"spin-orbit splitting put in (rough): {so_split:.3f} eV")
print(f"GaAs direct gap at half, full spin-orbit: {so_gaps[0]:.3f}, {so_gaps[1]:.3f} eV")
print(f"kT at 300 K: {kT:.4f} eV; GaAs gap / kT: {gap_ga/kT:.0f}")
print("PASS")
```

Running it gives:

```
Si: lattice constant 0.543 nm, bond length 0.2351 nm
Si: symmetric form factors q2=3,8,11 (eV): [-2.9   0.54  1.1 ]
GaAs: lattice constant 0.565 nm, bond length 0.2447 nm
GaAs: symmetric form factors q2=3,8,11 (eV): [-3.1   0.14  0.82]
GaAs: antisymmetric form factors q2=3,4,11 (eV): [0.95 0.68 0.14]
trial orbital width: 0.08 nm
cutoffs K^2: 18.3, 26.3 (2pi/a)^2; meshes 6^3 and 8^3
t/d where the four orbitals merge on one site: [-1.0, 0.0, 1.0, 2.0]
t/d in the bond allowed by inversion: [0.5]
largest error of pure permutation under 24 operations: 3.6e-15
overlap of displaced s set with s+p, t/d=0.01: 0.999911
overlap of displaced s set with s+p, t/d=0.99: 0.999911
projector mixture at one k: gap 0.5176, sigma 0.5176
Si inversion trace, valence bands | s+p on both atoms:
  Gamma   4 | 0
  X1      0 | 0
  X2      0 | 0
  X3      0 | 0
  L1     -2 | 0
  L2      2 | 0
  L3      2 | 0
  L4      2 | 0
Si at Gamma, overlaps with s and p111 on both atoms: 0.9661 0.9630 0.0000 0.0000
sigma against t/d (0 = As or first Si, 1 = Ga or second Si):
  t/d=0.00  GaAs 0.7919  Si 0.7172
  t/d=0.25  GaAs 0.8934  Si 0.8605
  t/d=0.50  GaAs 0.8741  Si 0.8981
  t/d=0.75  GaAs 0.6781  Si 0.8605
  t/d=1.00  GaAs 0.4686  Si 0.7172
GaAs sigma shift: mesh 0.0269, cutoff 0.0002
smallest direct gap: Si 3.154 eV, GaAs 1.442 eV
GaAs gap shift: mesh 0.0000 eV, cutoff 0.0044 eV
direct gap on path Si->GaAs (eV): 3.154 2.913 2.605 1.970 1.442
Wannier centres along the bond, distance from As (or first Si):
  Si bond orbital: 0.1176 nm = 0.500 d
  GaAs bond orbital: 0.0919 nm = 0.376 d
  GaAs hybrid of As s+p set: 0.0938 nm
  GaAs s,px,py,pz on As (nm): 0.0000 0.0000 0.0000 0.0000
  GaAs s,px,py,pz on Ga (nm): 0.2447 0.2447 0.2447 0.2447
  GaAs bond centre shift: mesh 0.00067 nm, cutoff 0.00002 nm
spin-orbit splitting put in (rough): 0.300 eV
GaAs direct gap at half, full spin-orbit: 1.392, 1.342 eV
kT at 300 K: 0.0259 eV; GaAs gap / kT: 56
PASS
```
